# Can cobalt reduce silicon dioxide? Enthalpy and Gibbs energy: a numerical check

```python
"""
Result under test: SiO2 + 4 Co -> 2 CoO + Co2Si takes up 319 kJ per mole of
SiO2, given formation enthalpies -911 (SiO2), -238 (CoO), -116 (Co2Si) kJ/mol.
Also estimated: the Gibbs energy at anneal temperatures, and its margins.
Symbols: H enthalpy, G Gibbs energy, S entropy, T temperature (K),
theta Einstein temperature (K), R gas constant. Molar energies are in J/mol
inside the program and in kJ/mol in the printout.
Sign convention: products have positive coefficients, reactants negative.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import R, N_A, e as charge
from scipy.optimize import brentq

names = ["SiO2", "Co", "CoO", "Co2Si"]
# rows: Si, O, Co ; columns: the four substances
atoms = np.array([[1, 0, 0, 1],
                  [2, 0, 1, 0],
                  [0, 1, 1, 2]])
formation = np.array([-911e3, 0.0, -238e3, -116e3])
T0 = 298.15

# --- balance: null space against a search over whole numbers
null = sp.Matrix(atoms.tolist()).nullspace()
assert len(null) == 1
vector = null[0] / (-null[0][0])
coef = np.array([int(c) for c in vector])
assert all(sp.Integer(int(c)) == v for c, v in zip(coef, vector))
found = []
for a, b, c, d in itertools.product(range(1, 7), repeat=4):
    if not np.any(atoms @ np.array([-a, -b, c, d])):
        found.append((-a, -b, c, d))
smallest = min(found, key=lambda v: sum(abs(k) for k in v))
assert tuple(coef) == smallest

# --- Hess's law: give the elements arbitrary absolute enthalpies
dH = float(coef @ formation)
rng = np.random.default_rng(4)
unbalanced = np.array([-1, -3, 2, 1])
balanced_values, unbalanced_values = [], []
for _ in range(50):
    element_H = rng.uniform(-1e6, 1e6, 3)
    absolute_H = element_H @ atoms + formation
    balanced_values.append(coef @ absolute_H)
    unbalanced_values.append(unbalanced @ absolute_H)
assert np.allclose(balanced_values, 319e3, atol=1e-3)
assert abs(dH - 319e3) < 1e-6
assert np.ptp(unbalanced_values) > 1e5   # without balance no definite answer

# --- two partial reactions and the break-even oxide
H_SiO2, H_Co, H_CoO, H_Co2Si = formation
reduce_only = 2 * H_CoO - H_SiO2
silicide_only = H_Co2Si
assert abs(reduce_only + silicide_only - balanced_values[0]) < 1e-3


def cost_with_oxide(h):
    return float(coef @ np.array([H_SiO2, 0.0, h, H_Co2Si]))


break_even = brentq(cost_with_oxide, -900e3, 0.0)
assert cost_with_oxide(break_even - 1e3) < 0 < cost_with_oxide(H_CoO)

# --- Einstein solid: closed forms against an explicit sum over levels
theta = np.array([600.0, 300.0, 400.0, 350.0])
atoms_per_formula = atoms.sum(axis=0)
assert coef @ atoms_per_formula == 0


def energy(th, T):
    return 3 * R * th / np.expm1(th / T)


def entropy(th, T):
    x = th / T
    return 3 * R * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def level_sum(levels, T):
    """Energy and entropy per mole of systems; levels in J/mol."""
    weight = np.exp(-levels / (R * T))
    p = weight / weight.sum()
    used = p[p > 0]
    return p @ levels, -R * np.sum(used * np.log(used))


for th in theta:
    for T in (T0, 800.0, 1100.0):
        U, S = level_sum(R * th * np.arange(600), T)
        assert abs(3 * U / energy(th, T) - 1) < 1e-9
        assert abs(3 * S / entropy(th, T) - 1) < 1e-9


def reaction(T, reactant_scale=1.0, product_scale=1.0):
    """Reaction enthalpy, entropy and Gibbs energy at T."""
    th = theta * np.where(coef < 0, reactant_scale, product_scale)
    number = coef * atoms_per_formula
    H = dH + number @ (energy(th, T) - energy(th, T0))
    S = number @ entropy(th, T)
    return H, S, H - T * S


# Gibbs-Helmholtz relation by finite difference
for T in (500.0, 800.0, 1100.0):
    step = 0.05
    slope = ((reaction(T + step)[2] / (T + step)
              - reaction(T - step)[2] / (T - step))
             / (1 / (T + step) - 1 / (T - step)))
    assert abs(slope - reaction(T)[0]) < 1.0

# --- bounds for a 28-state ion, tried on random level schemes
for _ in range(300):
    levels = rng.uniform(0, rng.choice([1e3, 1e4, 1e5]), 28)
    levels -= levels.min()
    for T in (800.0, 1100.0):
        U, S = level_sum(levels, T)
        U0, S0 = level_sum(levels, T0)
        shift = U - U0 - T * S
        assert -R * T * np.log(28) - 1e-6 <= shift <= 1e-6

# --- margins at the hotter anneal, all taken in the unfavourable direction
T_low, T_high = 800.0, 1100.0
H_low, S_low, G_low = reaction(T_low)
H_high, S_high, G_high = reaction(T_high)
trials = [reaction(T_high, a, b)[2]
          for a in np.linspace(0.8, 1.2, 9)
          for b in np.linspace(0.8, 1.2, 9)]
vibration_margin = G_high - min(trials)
assert abs(min(trials) - reaction(T_high, 1.2, 0.8)[2]) < 1e-6
magnetic_margin = 2 * R * T_high * np.log(28)
amorphous_margin = 10e3
data_error = 10e3
data_margin = data_error * np.abs(coef[[0, 2, 3]]).sum()
G_worst = (G_high - vibration_margin - magnetic_margin
           - amorphous_margin - data_margin)
assert G_worst > 0

# --- cost per area of a thin oxide
density, molar_mass = 2200.0, 0.06008       # kg/m3, kg/mol
thickness = 1e-9                            # m
interface_change = 2.0                      # J/m2
moles_per_area = density * thickness / molar_mass
area_cost = moles_per_area * dH
area_worst = moles_per_area * G_worst
equal_thickness = interface_change * molar_mass / (density * dH)
equal_worst = interface_change * molar_mass / (density * G_worst)
assert area_worst > interface_change


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Coefficients (reactants negative):",
      ", ".join(f"{n} {c:+d}" for n, c in zip(names, coef)))
for n, h in zip(names, formation):
    show(f"Formation enthalpy {n}", h / 1e3, "kJ/mol", 0)
show("Reaction enthalpy per mole SiO2", dH / 1e3, "kJ/mol", 0)
show("Same per SiO2 unit", dH / (N_A * charge), "eV", 2)
show("SiO2 + 2 Co -> Si + 2 CoO", reduce_only / 1e3, "kJ/mol", 0)
show("2 Co + Si -> Co2Si", silicide_only / 1e3, "kJ/mol", 0)
show("Break-even oxide enthalpy per mole O", break_even / 1e3, "kJ/mol")
show("CoO lies above break-even by", (H_CoO - break_even) / 1e3, "kJ/mol")
print("Atoms on each side:", int(-coef[:2] @ atoms_per_formula[:2]))
for n, th in zip(names, theta):
    show(f"Einstein temperature {n} (rough)", th, "K", 0)
for T, H, S, G in ((T_low, H_low, S_low, G_low),
                   (T_high, H_high, S_high, G_high)):
    show(f"Model reaction enthalpy at {T:.0f} K", H / 1e3, "kJ/mol")
    show(f"Model reaction entropy at {T:.0f} K", S, "J/(mol K)")
    show(f"Model Gibbs energy at {T:.0f} K", G / 1e3, "kJ/mol")
print(f"Margins subtracted at {T_high:.0f} K:")
show("  Einstein temperatures off by 20 %", vibration_margin / 1e3, "kJ/mol")
show("  magnetic ceiling, 2 Co2+ ions", magnetic_margin / 1e3, "kJ/mol")
show("  amorphous oxide (rough)", amorphous_margin / 1e3, "kJ/mol")
show("  assumed error of each enthalpy", data_error / 1e3, "kJ/mol")
show("  resulting data margin", data_margin / 1e3, "kJ/mol")
show("Gibbs energy after all margins", G_worst / 1e3, "kJ/mol")
show("Oxide density (rough)", density / 1e3, "g/cm3")
show("Molar mass SiO2", molar_mass * 1e3, "g/mol", 2)
show("Oxide thickness", thickness * 1e9, "nm")
show("SiO2 per area", moles_per_area * 1e6, "umol/m2")
show("Enthalpy cost per area", area_cost, "J/m2")
show("Gibbs cost per area after all margins", area_worst, "J/m2")
show("Interface-energy change (rough)", interface_change, "J/m2")
show("Thickness where enthalpy cost equals it", equal_thickness * 1e9, "nm", 2)
show("Same, after all margins", equal_worst * 1e9, "nm", 2)
print("every check passed")
```

Running it gives:

```
Coefficients (reactants negative): SiO2 -1, Co -4, CoO +2, Co2Si +1
Formation enthalpy SiO2: -911 kJ/mol
Formation enthalpy Co: 0 kJ/mol
Formation enthalpy CoO: -238 kJ/mol
Formation enthalpy Co2Si: -116 kJ/mol
Reaction enthalpy per mole SiO2: 319 kJ/mol
Same per SiO2 unit: 3.31 eV
SiO2 + 2 Co -> Si + 2 CoO: 435 kJ/mol
2 Co + Si -> Co2Si: -116 kJ/mol
Break-even oxide enthalpy per mole O: -397.5 kJ/mol
CoO lies above break-even by: 159.5 kJ/mol
Atoms on each side: 7
Einstein temperature SiO2 (rough): 600 K
Einstein temperature Co (rough): 300 K
Einstein temperature CoO (rough): 400 K
Einstein temperature Co2Si (rough): 350 K
Model reaction enthalpy at 800 K: 320.6 kJ/mol
Model reaction entropy at 800 K: 10.9 J/(mol K)
Model Gibbs energy at 800 K: 311.8 kJ/mol
Model reaction enthalpy at 1100 K: 320.9 kJ/mol
Model reaction entropy at 1100 K: 11.3 J/(mol K)
Model Gibbs energy at 1100 K: 308.5 kJ/mol
Margins subtracted at 1100 K:
  Einstein temperatures off by 20 %: 72.5 kJ/mol
  magnetic ceiling, 2 Co2+ ions: 61.0 kJ/mol
  amorphous oxide (rough): 10.0 kJ/mol
  assumed error of each enthalpy: 10.0 kJ/mol
  resulting data margin: 40.0 kJ/mol
Gibbs energy after all margins: 125.1 kJ/mol
Oxide density (rough): 2.2 g/cm3
Molar mass SiO2: 60.08 g/mol
Oxide thickness: 1.0 nm
SiO2 per area: 36.6 umol/m2
Enthalpy cost per area: 11.7 J/m2
Gibbs cost per area after all margins: 4.6 J/m2
Interface-energy change (rough): 2.0 J/m2
Thickness where enthalpy cost equals it: 0.17 nm
Same, after all margins: 0.44 nm
every check passed
```
